\section*{Stochastic continuation and maximum entropy as its mean field}

\subsection*{Premises and notation}

Units with $\hbar=k_B=1$ are used, and frequencies are measured from the chemical potential. For a fermionic orbital at inverse temperature $\beta$, the function $g(\tau)=\langle\hat c(\tau)\hat c^\dagger(0)\rangle$, $0<\tau<\beta$, is the negative of the imaginary-time Green function. Its Lehmann representation in terms of the spectral function $A$ is
\begin{equation}\label{eq:lehmann}
g(\tau)=\int K(\tau,\omega)A(\omega)\,d\omega,\qquad K(\tau,\omega)=\frac{e^{-\tau\omega}}{1+e^{-\beta\omega}}.
\end{equation}
Analytic continuation is the estimation of $A$ from noisy values of $g$. The results rest on three premises.

\paragraph{P1. Data.} The spectrum is non-negative, has unit integral and vanishes outside a finite window $[\omega_-,\omega_+]$. The data are $M$ numbers $g_i$ whose errors have a known positive-definite covariance matrix $E$. The kernels $K_i(\omega)=K(\tau_i,\omega)$ are continuous on the window; the proofs use no other property of them. The misfit of a spectrum is
\begin{equation}
\chi^2=\sum_{i,j}\Delta_i\,(E^{-1})_{ij}\,\Delta_j,\qquad \Delta_i=\int K_iA\,d\omega-g_i .
\end{equation}

\paragraph{P2. Default model.} A continuous, strictly positive function $D(\omega)$ with unit integral is given on the window. It defines a coordinate $x\in[0,1]$ and a density $n$ by
\begin{equation}
x(\omega)=\int_{\omega_-}^{\omega}D(\omega')\,d\omega',\qquad n(x)=\frac{A(\omega)}{D(\omega)} .
\end{equation}
Thus $n\,dx=A\,d\omega$, and the default model itself is $n=1$. Let $f(x)$ be the continuous $M$-component vector with $f_i=\sum_j(E^{-1/2})_{ij}[K_j(\omega(x))-g_j]$. Because $n$ has unit integral, the misfit is the squared length of a residual vector:
\begin{equation}
\chi^2[n]=|r[n]|^2,\qquad r[n]=\int_0^1 f\,n\,dx .
\end{equation}
The covariance matrix of $f$ in the density $n$ and its trace are
\begin{equation}
C[n]=\int_0^1(f-r[n])(f-r[n])^{T}n\,dx,\qquad v[n]=\operatorname{tr}C[n].
\end{equation}
The entropy relative to the default model is
\begin{equation}
S[n]=-\int_0^1 n\ln n\,dx=-\int A\ln\frac{A}{D}\,d\omega .
\end{equation}
The maximum-entropy (MaxEnt) spectrum for a parameter $\alpha>0$ is defined as the normalised, non-negative density that minimises
\begin{equation}\label{eq:Q}
Q_\alpha[n]=\tfrac12\chi^2[n]-\alpha S[n].
\end{equation}

\paragraph{P3. Ensemble.} A configuration $X=(x_1,\dots,x_N)$ consists of $N$ delta peaks of equal weight, called walkers:
\begin{equation}
n_X(x)=\frac1N\sum_{a=1}^N\delta(x-x_a),\qquad \chi^2(X)=|\bar f|^2,\qquad \bar f=\frac1N\sum_{a=1}^N f(x_a).
\end{equation}
The positions have the uniform measure on the cube $[0,1]^N$. At a sampling temperature $\Theta>0$, which is independent of $\beta$, the probability density, partition function and free energy are
\begin{equation}\label{eq:P}
P(X)=\frac{e^{-\chi^2(X)/2\Theta}}{Z_N},\qquad Z_N=\int e^{-\chi^2(X)/2\Theta}\,d^Nx,\qquad F_N=-\Theta\ln Z_N .
\end{equation}
From here on, angle brackets denote averages with $P$. The result of stochastic continuation is $\bar A=D\bar n$, where $\bar n=\langle n_X\rangle$. Since $P$ is symmetric in the walkers, $\bar n$ is also the marginal density of any one of them.

\subsection*{Statements}

\paragraph{1. Mean-field free energy.} For independent walkers with a common density $n$ of finite entropy, the variational free energy is
\begin{equation}\label{eq:mf}
\Phi_N[n]=\tfrac12\chi^2[n]-N\Theta\,S[n]+\frac{v[n]}{2N}\;\ge\;F_N .
\end{equation}
In the limit $N\to\infty$ with $N\Theta$ fixed, it becomes the MaxEnt functional \eqref{eq:Q} with
\begin{equation}\label{eq:alpha}
\alpha=N\Theta .
\end{equation}
If the weight is written as $\exp(-N\chi^2/2\Theta')$, then $\Theta'=N\Theta$, and the functional reads $\chi^2/2-\Theta'S$ with $\alpha=\Theta'$.

\paragraph{2. Mean-field solution.} The functional $Q_\alpha$ has a unique minimiser,
\begin{equation}\label{eq:sol}
n_\alpha(x)=\frac{e^{-\rho_\alpha\cdot f(x)/\alpha}}{z(\rho_\alpha)},\qquad z(\rho)=\int_0^1e^{-\rho\cdot f/\alpha}\,dx,
\end{equation}
where the vector $\rho_\alpha$ is the unique solution of the self-consistency condition $\rho_\alpha=r[n_\alpha]$. The minimum value is
\begin{equation}\label{eq:Qmin}
Q_\alpha^*=-\tfrac12|\rho_\alpha|^2-\alpha\ln z(\rho_\alpha).
\end{equation}
We write $A_\alpha=Dn_\alpha$, $C_\alpha=C[n_\alpha]$ and $v_\alpha=v[n_\alpha]$.

\paragraph{3. Convergence to MaxEnt.} For every $N$ and $\Theta$, with $\alpha=N\Theta$,
\begin{equation}\label{eq:bounds}
0\le F_N-Q_\alpha^*\le\frac{v_\alpha}{2N},\qquad \int|\bar A-A_\alpha|\,d\omega\le\sqrt{\frac{v_\alpha}{N\alpha}} .
\end{equation}
As $N\to\infty$ at fixed $\alpha$, the averaged spectrum therefore tends to the MaxEnt spectrum, and
\begin{equation}\label{eq:det}
\lim_{N\to\infty}N\,(F_N-Q_\alpha^*)=\frac{\alpha}{2}\ln\det\Bigl(1+\frac{C_\alpha}{\alpha}\Bigr).
\end{equation}
As $N\to\infty$ at fixed $\Theta$, the averaged spectrum tends to the default model.

\paragraph{4. Fluctuation identity.} For every $N$ and $\Theta$,
\begin{equation}\label{eq:fluct}
\frac{d\langle\chi^2\rangle}{d\Theta}=\frac{\operatorname{var}(\chi^2)}{2\Theta^2},\qquad \operatorname{var}(\chi^2)=\langle\chi^4\rangle-\langle\chi^2\rangle^2 .
\end{equation}

\paragraph{5. Low sampling temperature.} Fix $N$, and let $\chi^2_{\min}$ be the minimum of $\chi^2(X)$ on the cube. Let $V(\epsilon)$ be the volume of the set on which $\chi^2-\chi^2_{\min}\le\epsilon$. Suppose that $V(\epsilon)/\epsilon^{\nu}\to V_0$ as $\epsilon\to0$, with positive constants $V_0$ and $\nu$, and define $N_{\rm eff}=2\nu$. Then, as $\Theta\to0$,
\begin{equation}\label{eq:low}
\langle\chi^2\rangle=\chi^2_{\min}+N_{\rm eff}\Theta+o(\Theta),\qquad \operatorname{var}(\chi^2)=2N_{\rm eff}\Theta^2+o(\Theta^2).
\end{equation}
The supposition holds in the following case. The vector $f$ is twice continuously differentiable, and the minimum is attained at finitely many points. At each of them, $b$ walkers sit at an end of $[0,1]$ with a strictly positive inward derivative of $\chi^2$. The other $q=N-b$ walkers are interior, and the Hessian with respect to their positions is positive definite. Then
\begin{equation}\label{eq:count}
N_{\rm eff}=q+2b,
\end{equation}
where the smallest value among the minimising points is to be taken.

\subsection*{Proofs}

For normalised densities $p$ and $p'$ on a common domain, the relative entropy is $R(p|p')=\int p\ln(p/p')$. Gibbs' inequality states that $R\ge0$, with equality if and only if $p=p'$ almost everywhere. Pinsker's inequality states that $\int|p-p'|\le\sqrt{2R(p|p')}$.

\paragraph{Proof of 1.} By \eqref{eq:P}, $\ln P=(F_N-\chi^2/2)/\Theta$. For any normalised trial density $P_t$ on the cube, Gibbs' inequality therefore gives
\begin{equation}\label{eq:var}
\frac12\int P_t\,\chi^2\,d^Nx+\Theta\int P_t\ln P_t\,d^Nx=F_N+\Theta R(P_t|P)\ge F_N .
\end{equation}
The left side is the variational free energy. Mean-field theory is its restriction to products $P_t=\prod_a n(x_a)$.

The logarithm of such a product is a sum of $N$ terms, each of which has the average $-S[n]$. The second term in \eqref{eq:var} is thus $-N\Theta S[n]$. In the first term, $\chi^2=N^{-2}\sum_{a,a'}f(x_a)\cdot f(x_{a'})$. The $N(N-1)$ terms with $a\ne a'$ factorise, and each has the average $|r[n]|^2$. Each of the $N$ diagonal terms has the average $\int|f|^2n\,dx=|r[n]|^2+v[n]$. Hence
\begin{equation}
\int P_t\,\chi^2\,d^Nx=\frac{N(N-1)|r[n]|^2+N\bigl(|r[n]|^2+v[n]\bigr)}{N^2}=\chi^2[n]+\frac{v[n]}{N},
\end{equation}
which proves \eqref{eq:mf}. Since $0\le v[n]\le\max_x|f|^2$, the last term of \eqref{eq:mf} tends to zero uniformly in $n$. Comparison of the remaining terms with \eqref{eq:Q} gives \eqref{eq:alpha}. The factor $N$ arises because the entropies of the walkers add, whereas the misfit depends on their mean.

\paragraph{Proof of 2.} For an arbitrary vector $\rho$ put $n^\rho=e^{-\rho\cdot f/\alpha}/z(\rho)$ and
\begin{equation}
W(\rho)=\tfrac12|\rho|^2+\alpha\ln z(\rho).
\end{equation}
As $f$ is bounded, $z$ may be differentiated under the integral sign, with the result
\begin{equation}
\nabla W=\rho-r[n^\rho],\qquad \nabla\nabla^TW=1+\frac{C[n^\rho]}{\alpha}.
\end{equation}
A covariance matrix is positive semidefinite, so all eigenvalues of this Hessian are at least one. Hence $W$ is strictly convex and grows without bound as $|\rho|\to\infty$. It has one stationary point $\rho_\alpha$, and the stationarity condition is the self-consistency condition $\rho_\alpha=r[n_\alpha]$.

Now take any normalised $n$ of finite entropy. From $\ln n_\alpha=-\rho_\alpha\cdot f/\alpha-\ln z(\rho_\alpha)$ it follows that
\begin{equation}
\alpha R(n|n_\alpha)=-\alpha S[n]+\rho_\alpha\cdot r[n]+\alpha\ln z(\rho_\alpha).
\end{equation}
Using this to eliminate $S[n]$ from \eqref{eq:Q} and completing the square, we obtain
\begin{equation}
Q_\alpha[n]=-\tfrac12|\rho_\alpha|^2-\alpha\ln z(\rho_\alpha)+\tfrac12\bigl|r[n]-\rho_\alpha\bigr|^2+\alpha R(n|n_\alpha).
\end{equation}
The last two terms are non-negative. Both vanish for $n=n_\alpha$, and the last is positive for any other density. This proves uniqueness and \eqref{eq:Qmin}.

\paragraph{Proof of 3.} Let $u=\bar f-\rho_\alpha$ be the deviation of the residual of a configuration from its mean-field value. Then
\begin{equation}
\tfrac12\chi^2(X)=-\tfrac12|\rho_\alpha|^2+\rho_\alpha\cdot\bar f+\tfrac12|u|^2 .
\end{equation}
With $\alpha=N\Theta$, the middle term divided by $\Theta$ equals $\sum_a\rho_\alpha\cdot f(x_a)/\alpha$. By \eqref{eq:sol} it contributes the factor $z(\rho_\alpha)^N\prod_an_\alpha(x_a)$ to the weight. Writing $z^N=\exp(\alpha\ln z/\Theta)$ and using \eqref{eq:Qmin} gives the identity
\begin{equation}\label{eq:factor}
e^{-\chi^2(X)/2\Theta}=e^{-Q_\alpha^*/\Theta}\,P_0(X)\,e^{-|u|^2/2\Theta},\qquad P_0(X)=\prod_{a=1}^Nn_\alpha(x_a).
\end{equation}
Integration over the cube yields
\begin{equation}\label{eq:FQ}
F_N-Q_\alpha^*=-\Theta\ln\bigl\langle e^{-|u|^2/2\Theta}\bigr\rangle_0 ,
\end{equation}
where $\langle\cdots\rangle_0$ is the average with $P_0$.

The exponential in \eqref{eq:FQ} does not exceed one, so $F_N\ge Q_\alpha^*$. Under $P_0$ the vector $u$ is the mean of $N$ independent vectors $f(x_a)-\rho_\alpha$. Each has zero average, by self-consistency, and covariance $C_\alpha$. Thus $\langle|u|^2\rangle_0=v_\alpha/N$. Jensen's inequality for the convex exponential function gives $F_N-Q_\alpha^*\le\langle|u|^2\rangle_0/2=v_\alpha/2N$, which completes the first part of \eqref{eq:bounds}.

To pass from free energies to spectra, note that every walker has the marginal $\bar n$. For any positive density $n$, splitting the logarithm therefore gives
\begin{equation}\label{eq:marg}
R\Bigl(P\Big|\prod_an(x_a)\Bigr)=R\Bigl(P\Big|\prod_a\bar n(x_a)\Bigr)+NR(\bar n|n)\ge NR(\bar n|n).
\end{equation}
On the other hand, \eqref{eq:factor} divided by $Z_N$ gives
\begin{equation}
R(P|P_0)=\frac{F_N-Q_\alpha^*}{\Theta}-\frac{\langle|u|^2\rangle}{2\Theta}\le\frac{v_\alpha}{2N\Theta}=\frac{v_\alpha}{2\alpha}.
\end{equation}
With $n=n_\alpha$ in \eqref{eq:marg}, the two relations imply $R(\bar n|n_\alpha)\le v_\alpha/(2N\alpha)$. Pinsker's inequality and $|\bar n-n_\alpha|\,dx=|\bar A-A_\alpha|\,d\omega$ then give the second part of \eqref{eq:bounds}.

For \eqref{eq:det}, put $w=\sqrt N\,u$, so that $|u|^2/2\Theta=|w|^2/2\alpha$. At fixed $\alpha$ the summands of $u$ are bounded, independent and identically distributed under $P_0$. By the central limit theorem, $w$ converges in distribution to a centred Gaussian vector with covariance $C_\alpha$. The function $e^{-|w|^2/2\alpha}$ is bounded and continuous, so its average converges to the Gaussian average. Along the principal axes of $C_\alpha$, with eigenvalues $\gamma_j$, that average is a product of one-dimensional Gaussian integrals:
\begin{equation}
\lim_{N\to\infty}\bigl\langle e^{-|w|^2/2\alpha}\bigr\rangle_0=\prod_{j=1}^M\Bigl(1+\frac{\gamma_j}{\alpha}\Bigr)^{-1/2}.
\end{equation}
Insertion into \eqref{eq:FQ}, with $\Theta=\alpha/N$, proves \eqref{eq:det}.

Finally, keep $\Theta$ fixed and take $n=1$ in \eqref{eq:marg}. The left side is $\langle\ln P\rangle=(F_N-\langle\chi^2\rangle/2)/\Theta\le F_N/\Theta$. Bounding $F_N$ by \eqref{eq:mf} with $n=1$, for which $S=0$, gives
\begin{equation}
R(\bar n|1)\le\frac{\chi^2[1]+v[1]/N}{2N\Theta}.
\end{equation}
The right side tends to zero as $N\to\infty$, and Pinsker's inequality shows that $\int|\bar A-D|\,d\omega\to0$.

\paragraph{Proof of 4.} The measure on the cube does not depend on $\Theta$, and $\chi^2(X)$ is bounded, so derivatives may be taken under the integral sign. From \eqref{eq:P}, $d\ln Z_N/d\Theta=\langle\chi^2\rangle/2\Theta^2$, and hence
\begin{equation}
\frac{\partial P}{\partial\Theta}=\frac{\chi^2-\langle\chi^2\rangle}{2\Theta^2}\,P .
\end{equation}
Multiplication by $\chi^2$ and integration give \eqref{eq:fluct}. In particular, $\langle\chi^2\rangle$ is a non-decreasing function of $\Theta$.

\paragraph{Proof of 5.} Put $\epsilon=\chi^2-\chi^2_{\min}$. Its moments are $\langle\epsilon^p\rangle=I_p/I_0$ for integers $p\ge0$, where
\begin{equation}
I_p=\int_0^\infty\epsilon^pe^{-\epsilon/2\Theta}\,dV(\epsilon)=(2\Theta)^p\int_0^\infty V(2\Theta t)\,\bigl(t^p-p\,t^{p-1}\bigr)e^{-t}\,dt .
\end{equation}
The second form follows from integration by parts and the substitution $\epsilon=2\Theta t$. The boundary terms vanish because $V(0)=0$ and $V\le1$. The ratio $V(\epsilon)/\epsilon^\nu$ is bounded on the positive axis, since it has a limit at zero and $V\le1$. Dominated convergence then gives
\begin{equation}
\lim_{\Theta\to0}\frac{I_p}{(2\Theta)^{p+\nu}}=V_0\bigl[\Gamma(\nu+p+1)-p\,\Gamma(\nu+p)\bigr]=V_0\,\nu\,\Gamma(\nu+p).
\end{equation}
To leading order, $\langle\epsilon\rangle=2\nu\Theta$ and $\langle\epsilon^2\rangle=4\nu(\nu+1)\Theta^2$, so the variance is $4\nu\Theta^2$. With $N_{\rm eff}=2\nu$ this is \eqref{eq:low}. By \eqref{eq:fluct}, the slope $d\langle\chi^2\rangle/d\Theta$ tends to $N_{\rm eff}$ as well.

It remains to prove \eqref{eq:count}. The cube is compact, so for small $\epsilon$ the set that defines $V(\epsilon)$ lies within small neighbourhoods of the minimising points. Near one of them, let $s_j\ge0$ be the inward displacements of the $b$ end walkers, and let $\eta$ be the vector of displacements of the $q$ interior walkers. Taylor's theorem gives
\begin{equation}
\chi^2-\chi^2_{\min}=\sum_{j=1}^b\mu_js_j+\tfrac12\eta^TB\eta+o\Bigl(\sum_js_j+|\eta|^2\Bigr),
\end{equation}
with slopes $\mu_j>0$ and a positive-definite matrix $B$. Rescale each $s_j$ by $\epsilon$ and each component of $\eta$ by $\sqrt\epsilon$. As $\epsilon\to0$ the remainder drops out, and the rescaled region tends to a fixed one of finite, positive volume. The Jacobian of the rescaling is $\epsilon^{b+q/2}$. In the sum over minimising points the smallest exponent determines the limit, which proves \eqref{eq:count}.

\subsection*{Illustration: the Hubbard atom with noise}

\paragraph{Model and data.} The half-filled Hubbard atom has the Hamiltonian $\hat H=U(\hat n_\uparrow-\frac12)(\hat n_\downarrow-\frac12)$ with $U>0$. The empty and doubly occupied states have energy $U/4$, and the two singly occupied states have energy $-U/4$. Adding a spin-up electron changes the energy by $-U/2$ if the atom is empty and by $U/2$ if it holds a spin-down electron. Hence
\begin{equation}
g(\tau)=\frac{e^{-\beta U/4}e^{\tau U/2}+e^{\beta U/4}e^{-\tau U/2}}{4\cosh(\beta U/4)}=K^s(\tau,U/2),
\end{equation}
where the even part of the kernel is
\begin{equation}
K^s(\tau,\omega)=\frac{K(\tau,\omega)+K(\tau,-\omega)}{2}=\frac{\cosh[(\beta/2-\tau)\omega]}{2\cosh(\beta\omega/2)} .
\end{equation}
By \eqref{eq:lehmann}, this is the spectrum $A=\frac12\delta(\omega-U/2)+\frac12\delta(\omega+U/2)$.

We restrict the continuation to even spectra on an assumed window $|\omega|\le U$. Premises P1--P3 then apply to the folded density $A(\omega)+A(-\omega)$ on $[0,U]$ with the kernel $K^s$, and each walker stands for a pair of peaks at $\pm\omega$. The default model is flat, so $x=\omega/U$.

The assumed model parameters are $\beta U=8$ and a standard deviation $\sigma=0.002$ for each of two independent errors. The data are taken at $\tau_1=\beta/4$ and $\tau_2=\beta/2$ as $g_i=g(\tau_i)+\sigma\xi_i$, with the made-up noise values $\xi_1=0.6$ and $\xi_2=-0.9$. This gives $g_1=0.2063$ and $g_2=0.1311$, and $f_i(x)=[K^s(\tau_i,Ux)-g_i]/\sigma$.

\paragraph{Best fit and effective number.} The equation $f\cdot f'=0$ has the root $x_*=0.5007$, at which $f(x_*)=r_*=(-0.769,\,0.719)$. The function $h(x)=r_*\cdot f(x)$ is stationary there, with curvature $\kappa=h''(x_*)=183$, which is positive. In terms of $y=\cosh(\beta Ux/4)\ge1$,
\begin{equation}
h=\frac{r_{*1}y+r_{*2}}{2\sigma(2y^2-1)}+\text{const},\qquad \frac{dh}{dy}=-\frac{2r_{*1}y^2+4r_{*2}y+r_{*1}}{2\sigma(2y^2-1)^2}.
\end{equation}
The two zeros of the last numerator have the product $1/2$, so at most one of them satisfies $y\ge1$. Hence $x_*$ is the unique global minimum of $h$ on $[0,1]$. For any number of walkers, expansion of $|\bar f|^2$ about $r_*$ gives
\begin{equation}
\chi^2(X)=|r_*|^2+\frac2N\sum_a\bigl[h(x_a)-h(x_*)\bigr]+|\bar f-r_*|^2 .
\end{equation}
The minimum is therefore $\chi^2_{\min}=|r_*|^2=1.108$ for every $N$, and it is attained at the single point with all $x_a=x_*$. The Hessian at this point,
\begin{equation}
\frac{\partial^2\chi^2}{\partial x_a\,\partial x_{a'}}=\frac{2\kappa}{N}\,\delta_{aa'}+\frac{2|f'(x_*)|^2}{N^2},
\end{equation}
is positive definite. Thus $q=N$ and $b=0$, and for these data $N_{\rm eff}=N$.

For one walker, quadrature of \eqref{eq:P} gives the following values.
\begin{center}
\begin{tabular}{rccc}
\hline
$\Theta$ & $\langle\chi^2\rangle$ & $(\langle\chi^2\rangle-\chi^2_{\min})/\Theta$ & $\operatorname{var}(\chi^2)/2\Theta^2$\\
\hline
$1$ & $2.109$ & $1.0002$ & $1.0003$\\
$100$ & $102.9$ & $1.0179$ & $1.0364$\\
$1000$ & $1163$ & $1.1619$ & $1.1442$\\
\hline
\end{tabular}
\end{center}
At the lowest temperature both ratios are within one percent of $N_{\rm eff}=1$, in accord with \eqref{eq:low}. At $\Theta=1000$ a central difference of $\langle\chi^2\rangle$ gives the slope $1.1442$, which agrees with the last column as \eqref{eq:fluct} requires.

\paragraph{Mean-field solution.} For $\alpha=0.5$, solving $\nabla W=0$ gives $\rho_\alpha=(-0.9173,\,0.8564)$. The MaxEnt spectrum has $\chi^2[n_\alpha]=1.575$ and $S[n_\alpha]=-1.606$, so that $Q_\alpha^*=1.590$. Its positive-frequency half has the mean frequency $0.504\,U$ and the standard deviation $0.0487\,U$, in place of the delta peak of the atom at $U/2$.

The trace of the covariance matrix is $v_\alpha=284$, and the limit in \eqref{eq:det} equals $1.62$. For one walker, $\Theta=\alpha$, and quadrature gives $F_1-Q_\alpha^*=1.61$, which lies between $0$ and $v_\alpha/2$. For $N=10^{6}$ walkers, the same $\alpha$ corresponds to $\Theta=5.0 \times 10^{-7}$. The upper bounds in \eqref{eq:bounds} are then $1.42 \times 10^{-4}$ for the free-energy difference and $0.0239$ for the integrated absolute difference between the stochastic average and the MaxEnt spectrum.